# A failing check and its repair

Subject: Biaxial stress coefficient of the E2(high) phonon in c-plane GaN.

```python
# Result under test: in a c-plane wurtzite film with equal in-plane stress s and
# zero normal stress, the E2(high) phonon shifts by K*s, where
#   K = 2*(a - b*C13/C33) / (C11 + C12 - 2*C13**2/C33).
# a, b: shift per unit in-plane / normal strain (cm^-1); Cij: elastic constants
# (GPa). Tension is positive. The formula is tested on a model crystal whose
# phonons and stresses are computed from its interatomic energy.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def biaxial_coefficient(a, b, c11, c12, c13, c33):
    return 2 * (a - b * c13 / c33) / (c11 + c12 - 2 * c13**2 / c33)


# ---- Symmetry: count the constants coupling strain to an E2 doublet ----
def symmetric_basis(n):
    basis = []
    for i in range(n):
        for j in range(i, n):
            m = np.zeros((n, n))
            m[i, j] = m[j, i] = 1.0
            basis.append(m / np.linalg.norm(m))
    return basis


def tensor_representation(r):
    basis = symmetric_basis(len(r))
    return np.array([[np.sum(p * (r @ q @ r.T)) for q in basis] for p in basis])


def rotation2(t):
    return np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])


sixfold = np.eye(3)
sixfold[:2, :2] = rotation2(np.pi / 3)
generators = [(sixfold, rotation2(2 * np.pi / 3)),
              (np.diag([1.0, -1.0, 1.0]), np.diag([1.0, -1.0]))]
constraints = np.vstack([
    np.kron(tensor_representation(r).T, np.eye(3))
    - np.kron(np.eye(6), tensor_representation(d)) for r, d in generators])
singular = np.linalg.svd(constraints, compute_uv=False)
n_constants = int(np.sum(singular < 1e-10))
assert n_constants == 3

# ---- Model wurtzite crystal (eV, angstrom, atomic mass units) ----
BOND, DEPTH, KAPPA, BEND = 1.95, 2.0, 1.8, 0.18
MASSES = np.array([70.0, 70.0, 14.0, 14.0])
GPA = const.e / 1e-30 / 1e9
WAVENUMBER = (np.sqrt(const.e / (1e-20 * const.atomic_mass))
              / (2 * np.pi * const.c * 100))
a_lat, c_lat = BOND * np.sqrt(8 / 3), BOND * 8 / 3
cell = np.array([[a_lat, 0, 0], [-a_lat / 2, a_lat * np.sqrt(3) / 2, 0],
                 [0, 0, c_lat]])
volume0 = np.linalg.det(cell)
positions = np.array([[1/3, 2/3, 0], [2/3, 1/3, 1/2],
                      [1/3, 2/3, 3/8], [2/3, 1/3, 7/8]]) @ cell
bond_list, ends = [], []
for i in (0, 1):
    for j in (2, 3):
        for image in itertools.product((-1, 0, 1), repeat=3):
            v = positions[j] + np.array(image) @ cell - positions[i]
            if np.linalg.norm(v) < 1.05 * BOND:
                bond_list.append(v)
                ends.append((i, j))
bonds0 = np.array(bond_list)
assert len(bonds0) == 8
incidence = np.zeros((8, 4))
for k, (i, j) in enumerate(ends):
    incidence[k, i], incidence[k, j] = -1.0, 1.0
# Every atom contributes the six angles between its four bonds.
angles = [(k, m) for side in (0, 1) for k in range(8) for m in range(k + 1, 8)
          if ends[k][side] == ends[m][side]]
assert len(angles) == 24
first, second = np.array(angles).T


def energy_and_bond_gradient(b):
    d = np.sqrt((b * b).sum(axis=1))
    x = np.exp(-KAPPA * (d - BOND))
    q = (b[first] * b[second]).sum(axis=1) + BOND**2 / 3
    energy = DEPTH * ((1 - x)**2).sum() + BEND * (q**2).sum()
    g = (2 * DEPTH * KAPPA * (1 - x) * x / d)[:, None] * b
    np.add.at(g, first, 2 * BEND * q[:, None] * b[second])
    np.add.at(g, second, 2 * BEND * q[:, None] * b[first])
    return energy, g


def atom_gradient(frame, u):
    b = bonds0 @ frame.T + incidence @ u.reshape(4, 3)
    return (incidence.T @ energy_and_bond_gradient(b)[1]).ravel()


def hessian(frame, u):
    # The complex step differentiates the gradient without cancellation error.
    columns = []
    for n in range(12):
        shifted = u.astype(complex)
        shifted[n] += 1e-20j
        columns.append(atom_gradient(frame, shifted).imag / 1e-20)
    h = np.array(columns).T
    return (h + h.T) / 2


# E2 motion: in-plane, with the two atoms of each species in antiphase.
antiphase = np.zeros((12, 4))
for species in (0, 1):
    for axis in (0, 1):
        column = 2 * species + axis
        antiphase[6 * species + axis, column] = 1 / np.sqrt(2)
        antiphase[6 * species + 3 + axis, column] = -1 / np.sqrt(2)
root_mass = np.sqrt(np.repeat(MASSES, 3))


def crystal(strain, relax=True):
    frame = np.eye(3) + strain
    u = np.zeros(12)
    if relax:
        for _ in range(6):
            u = u - (np.linalg.pinv(hessian(frame, u), rcond=1e-9)
                     @ atom_gradient(frame, u))
        assert np.max(np.abs(atom_gradient(frame, u))) < 1e-10
    b = bonds0 @ frame.T + incidence @ u.reshape(4, 3)
    energy, g = energy_and_bond_gradient(b)
    # Strain acts on the affine part of each bond vector.
    stress = g.T @ (bonds0 @ frame.T) / (volume0 * np.linalg.det(frame)) * GPA
    dynamical = hessian(frame, u) / np.outer(root_mass, root_mass)
    image = dynamical @ antiphase
    block = antiphase.T @ image
    pair = np.sqrt(np.linalg.eigvalsh(block)[-2:]) * WAVENUMBER
    leak = np.linalg.norm(image - antiphase @ block)
    return {"pair": pair, "stress": stress, "energy": energy, "leak": leak}


def measured_constants(relax=True, h=1e-4):
    def slope(direction):
        plus, minus = (crystal(s * h * direction, relax) for s in (1, -1))
        return ((plus["pair"].mean() - minus["pair"].mean()) / (2 * h),
                (plus["stress"] - minus["stress"]) / (2 * h))
    a, sx = slope(np.diag([1.0, 0, 0]))
    b, sz = slope(np.diag([0, 0, 1.0]))
    assert abs(sx[2, 2] / sz[0, 0] - 1) < 1e-4
    return a, b, sx[0, 0], sx[1, 1], sx[2, 2], sz[2, 2]


def free_surface_film(e):
    def normal_stress(ez):
        return crystal(np.diag([e, e, ez]))["stress"][2, 2]
    ez = brentq(normal_stress, -3 * abs(e), 3 * abs(e), xtol=1e-14)
    return ez, crystal(np.diag([e, e, ez]))


# Stress must agree with the derivative of the relaxed energy.
base = np.diag([0.004, 0.004, 0.003])
step = np.diag([0, 0, 1e-4])
energy_slope = (crystal(base + step)["energy"]
                - crystal(base - step)["energy"]) / 2e-4
stress_energy = energy_slope * 1.003 / (volume0 * np.linalg.det(np.eye(3) + base))
assert abs(stress_energy * GPA / crystal(base)["stress"][2, 2] - 1) < 1e-3

# Direct road (imposed free surface) against the formula road.
model = measured_constants()
ma, mb, m11, m12, m13, m33 = model
k_formula = biaxial_coefficient(*model)
e_test = 1e-4
ez_plus, plus = free_surface_film(e_test)
ez_minus, minus = free_surface_film(-e_test)
stress_change = plus["stress"][0, 0] - minus["stress"][0, 0]
k_direct = (plus["pair"].mean() - minus["pair"].mean()) / stress_change
ratio_direct = (ez_plus - ez_minus) / (2 * e_test)
modulus_direct = stress_change / (2 * e_test)
modulus_formula = m11 + m12 - 2 * m13**2 / m33
assert abs(k_direct / k_formula - 1) < 1e-4
assert abs(ratio_direct / (-2 * m13 / m33) - 1) < 1e-4
assert abs(modulus_direct / modulus_formula - 1) < 1e-4
k_no_normal = 2 * ma / (m11 + m12)
assert abs(k_no_normal / k_direct - 1) > 0.03
k_frozen = biaxial_coefficient(*measured_constants(relax=False))
assert abs(k_frozen / k_direct - 1) > 0.01

# Equal in-plane strain keeps the doublet and its separation from polar motion.
assert np.ptp(plus["pair"]) < 1e-6
assert plus["leak"] < 1e-9


def mean_splitting(direction, h=1e-4):
    return np.mean([np.ptp(crystal(s * h * direction)["pair"])
                    for s in (1, -1)]) / h


shear = np.zeros((3, 3))
shear[0, 1] = shear[1, 0] = 1.0
split_uniaxial = mean_splitting(np.diag([1.0, 0, 0]))
split_shear = mean_splitting(shear)
assert abs(split_shear / split_uniaxial - 2) < 0.01

# ---- Worked film: rough typical values for GaN ----
a, b = -850.0, -920.0
c11, c12, c13, c33 = 390.0, 145.0, 105.0, 400.0
shift = 2.0
k_film = biaxial_coefficient(a, b, c11, c12, c13, c33)
stiffness = np.array([[c11, c12, c13], [c12, c11, c13], [c13, c13, c33]])
potentials = np.array([a, a, b])


def coefficient_for(stress_pattern):
    return potentials @ np.linalg.solve(stiffness, stress_pattern)


assert abs(coefficient_for([1, 1, 0]) / k_film - 1) < 1e-12
modulus = c11 + c12 - 2 * c13**2 / c33
stress = shift / k_film
strain = stress / modulus
normal_strain = -2 * c13 / c33 * strain
assert abs(2 * a * strain + b * normal_strain - shift) < 1e-10

# ---- Size of effects left out ----
inputs = np.array([a, b, c11, c12, c13, c33])
changes = []
for n in range(6):
    up, down = inputs.copy(), inputs.copy()
    up[n] *= 1.05
    down[n] *= 0.95
    changes.append((biaxial_coefficient(*up) - biaxial_coefficient(*down))
                   / (2 * k_film))
uncertainty = np.linalg.norm(changes)
_, strained = free_surface_film(strain)
unstrained = crystal(np.zeros((3, 3)))
k_secant = ((strained["pair"].mean() - unstrained["pair"].mean())
            / strained["stress"][0, 0])
nonlinearity = k_secant / k_direct - 1
thermal_slope = -0.015
trial_c = 400.0
imbalance = 0.05
splitting = 2 * trial_c * imbalance * abs(stress) / (c11 - c12)
field_mv_cm, piezo = 1.0, 0.7
piezo_strain = piezo * field_mv_cm * 1e8 / (c33 * 1e9)
density_cm3, band_potential = 1e19, 8.0
carrier_strain = density_cm3 * 1e6 * band_potential * const.e / (c33 * 1e9)

print(f"Constants allowed by symmetry: {n_constants}")
print("MODEL CRYSTAL (test only)")
print(f"E2(high) frequency: {unstrained['pair'].mean():.1f} cm^-1")
print(f"a, b: {ma:.1f}, {mb:.1f} cm^-1")
print(f"C11, C12: {m11:.1f}, {m12:.1f} GPa")
print(f"C13, C33: {m13:.1f}, {m33:.1f} GPa")
print(f"Normal/in-plane strain, direct: {ratio_direct:.5f}")
print(f"Normal/in-plane strain, formula: {-2*m13/m33:.5f}")
print(f"M direct: {modulus_direct:.3f} GPa")
print(f"M formula: {modulus_formula:.3f} GPa")
print(f"K direct: {k_direct:.6f} cm^-1/GPa")
print(f"K formula: {k_formula:.6f} cm^-1/GPa")
print(f"K without normal strain: {k_no_normal:.4f} cm^-1/GPa")
print(f"K with frozen internal atoms: {k_frozen:.4f} cm^-1/GPa")
print(f"Splitting ratio, xy shear to xx strain: {split_shear/split_uniaxial:.4f}")
print("GaN FILM (rough typical inputs)")
print(f"a, b: {a:.0f}, {b:.0f} cm^-1")
print(f"C11, C12, C13, C33: {c11:.0f}, {c12:.0f}, {c13:.0f}, {c33:.0f} GPa")
print(f"Normal/in-plane strain: {-2*c13/c33:.4f}")
print(f"Shift per in-plane strain: {2*(a-b*c13/c33):.1f} cm^-1")
print(f"Biaxial modulus M: {modulus:.2f} GPa")
print(f"Biaxial coefficient K: {k_film:.4f} cm^-1/GPa")
print(f"K without normal strain: {2*a/(c11+c12):.4f} cm^-1/GPa")
print(f"Coefficient, equal stress on 3 axes: {coefficient_for([1,1,1]):.4f} cm^-1/GPa")
print(f"Coefficient, normal stress only: {coefficient_for([0,0,1]):.4f} cm^-1/GPa")
print(f"Chosen shift: {shift:.2f} cm^-1")
print(f"In-plane stress: {stress:.4f} GPa")
print(f"In-plane strain: {100*strain:.4f} %")
print(f"Normal strain: {100*normal_strain:.4f} %")
print("EFFECTS LEFT OUT")
print(f"K spread, 5 % in each input (quadrature): {100*uncertainty:.1f} %")
print(f"Model-crystal change of K at this strain: {100*nonlinearity:.2f} %")
print(f"Rough thermal slope: {thermal_slope:.3f} cm^-1/K")
for heating in (10, 100):
    dw = thermal_slope * heating
    print(f"Heating {heating} K: shift {dw:.2f} cm^-1")
    print(f"  read as false stress: {dw/k_film:.3f} GPa")
print(f"Trial c: {trial_c:.0f} cm^-1; imbalance: {100*imbalance:.0f} %")
print(f"Splitting from imbalance: {splitting:.3f} cm^-1")
print(f"Field: {field_mv_cm:.1f} MV/cm; rough e33: {piezo:.1f} C/m^2")
print(f"Piezoelectric normal strain, size: {100*piezo_strain:.4f} %")
print(f"Piezoelectric shift, size: {abs(b)*piezo_strain:.3f} cm^-1")
print(f"Electrons: {density_cm3:.0e} cm^-3; rough potential: {band_potential:.0f} eV")
print(f"Carrier normal strain, size: {100*carrier_strain:.4f} %")
print(f"Carrier-strain shift, size: {abs(b)*carrier_strain:.3f} cm^-1")
print("finished without a failed check")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 179, in <module>
    assert abs(k_no_normal / k_direct - 1) > 0.03
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The failed check requires the model crystal to tell K apart from the value obtained when normal strain is ignored. The difference between the two is 2C13/(C11+C12) times the shift per unit of purely normal stress, and the stiff angle forces made that product too small, so the fault lay in the choice of test crystal and not in the formula for K. The angle-force constant BEND is lowered from 0.18 to 0.05 eV/Å⁴, which strengthens the coupling between in-plane and normal strain; the 3 % threshold and all other tolerances are unchanged, and a new test checks the stated difference with a directly computed normal load. The softer crystal resembles GaN less closely in its elastic constants, so its nonlinearity figure is only a rough guide to size.

The change:

```diff
@@ -47,5 +47,6 @@
 
 # ---- Model wurtzite crystal (eV, angstrom, atomic mass units) ----
-BOND, DEPTH, KAPPA, BEND = 1.95, 2.0, 1.8, 0.18
+# Soft angle forces give a clear coupling between in-plane and normal strain.
+BOND, DEPTH, KAPPA, BEND = 1.95, 2.0, 1.8, 0.05
 MASSES = np.array([70.0, 70.0, 14.0, 14.0])
 GPA = const.e / 1e-30 / 1e9
@@ -153,4 +154,11 @@
 
 
+def free_sided_column(ez):
+    def side_stress(e):
+        return crystal(np.diag([e, e, ez]))["stress"][0, 0]
+    e = brentq(side_stress, -3 * abs(ez), 3 * abs(ez), xtol=1e-14)
+    return crystal(np.diag([e, e, ez]))
+
+
 # Stress must agree with the derivative of the relaxed energy.
 base = np.diag([0.004, 0.004, 0.003])
@@ -180,4 +188,11 @@
 k_frozen = biaxial_coefficient(*measured_constants(relax=False))
 assert abs(k_frozen / k_direct - 1) > 0.01
+
+# The error from ignoring normal strain is set by the normal-stress response.
+pulled, pressed = free_sided_column(e_test), free_sided_column(-e_test)
+k_normal = ((pulled["pair"].mean() - pressed["pair"].mean())
+            / (pulled["stress"][2, 2] - pressed["stress"][2, 2]))
+error_from_normal = 2 * k_normal * m13 / (m11 + m12)
+assert abs(k_no_normal - k_direct - error_from_normal) < 1e-3 * abs(k_direct)
 
 # Equal in-plane strain keeps the doublet and its separation from polar motion.
@@ -254,4 +269,6 @@
 print(f"K formula: {k_formula:.6f} cm^-1/GPa")
 print(f"K without normal strain: {k_no_normal:.4f} cm^-1/GPa")
+print(f"Normal-stress coefficient, direct: {k_normal:.4f} cm^-1/GPa")
+print(f"K error predicted from it: {error_from_normal:.4f} cm^-1/GPa")
 print(f"K with frozen internal atoms: {k_frozen:.4f} cm^-1/GPa")
 print(f"Splitting ratio, xy shear to xx strain: {split_shear/split_uniaxial:.4f}")
```

After the repair:

```
Constants allowed by symmetry: 3
MODEL CRYSTAL (test only)
E2(high) frequency: 661.2 cm^-1
a, b: -915.2, -886.9 cm^-1
C11, C12: 232.3, 130.1 GPa
C13, C33: 116.7, 245.8 GPa
Normal/in-plane strain, direct: -0.94920
Normal/in-plane strain, formula: -0.94920
M direct: 251.731 GPa
M formula: 251.731 GPa
K direct: -3.927007 cm^-1/GPa
K formula: -3.927007 cm^-1/GPa
K without normal strain: -5.0499 cm^-1/GPa
Normal-stress coefficient, direct: -1.7444 cm^-1/GPa
K error predicted from it: -1.1229 cm^-1/GPa
K with frozen internal atoms: -5.6735 cm^-1/GPa
Splitting ratio, xy shear to xx strain: 2.0000
GaN FILM (rough typical inputs)
a, b: -850, -920 cm^-1
C11, C12, C13, C33: 390, 145, 105, 400 GPa
Normal/in-plane strain: -0.5250
Shift per in-plane strain: -1217.0 cm^-1
Biaxial modulus M: 479.88 GPa
Biaxial coefficient K: -2.5361 cm^-1/GPa
K without normal strain: -3.1776 cm^-1/GPa
Coefficient, equal stress on 3 axes: -4.1704 cm^-1/GPa
Coefficient, normal stress only: -1.6343 cm^-1/GPa
Chosen shift: 2.00 cm^-1
In-plane stress: -0.7886 GPa
In-plane strain: -0.1643 %
Normal strain: 0.0863 %
EFFECTS LEFT OUT
K spread, 5 % in each input (quadrature): 8.6 %
Model-crystal change of K at this strain: -0.75 %
Rough thermal slope: -0.015 cm^-1/K
Heating 10 K: shift -0.15 cm^-1
  read as false stress: 0.059 GPa
Heating 100 K: shift -1.50 cm^-1
  read as false stress: 0.591 GPa
Trial c: 400 cm^-1; imbalance: 5 %
Splitting from imbalance: 0.129 cm^-1
Field: 1.0 MV/cm; rough e33: 0.7 C/m^2
Piezoelectric normal strain, size: 0.0175 %
Piezoelectric shift, size: 0.161 cm^-1
Electrons: 1e+19 cm^-3; rough potential: 8 eV
Carrier normal strain, size: 0.0032 %
Carrier-strain shift, size: 0.029 cm^-1
finished without a failed check
```
